# Can titanium nitride reduce silica to silicon at 1000 K?

## Problem

A titanium nitride gate lies above a thin silica interlayer and is annealed at 1000 K in nitrogen at 1 bar. Titanium binds oxygen strongly, so one may fear that the gate will consume the interlayer through

\[
\mathrm{TiN(s)+SiO_2(s)\longrightarrow TiO_2(s)+Si(s)+\tfrac12 N_2(g)} .
\]

Decide from tabulated thermochemistry whether this reaction can run forward. Take the nitride as stoichiometric, the solids as pure phases, the gas as ideal, and the stack as unbiased. Then find how far the answer depends on the accuracy of the data, on the nitrogen pressure and on the stoichiometry of the nitride.

The data are rounded tabulated values for TiN, quartz, rutile, crystalline silicon and nitrogen gas. Here \(H\) is the enthalpy of formation in kJ/mol and \(S\) the standard entropy in J/(mol K), both at \(T_0=298.15\) K. The last two columns give the heat capacity \(C_p\) in J/(mol K). The standard pressure is \(p^\circ=1\) bar.

| | \(H\) | \(S\) | \(C_p\)(298 K) | \(C_p\)(1000 K) |
|---|---|---|---|---|
| TiN | −338 | 30 | 37 | 52 |
| SiO₂ | −911 | 41 | 45 | 69 |
| TiO₂ | −945 | 50 | 55 | 74 |
| Si | 0 | 19 | 20 | 26 |
| N₂ | 0 | 192 | 29 | 33 |

Metallic titanium, needed for comparison, has \(H=0\) and \(S=31\) J/(mol K).

## A tempting solution

Both oxides hold two oxygen atoms per metal atom, so their formation enthalpies can be compared directly. Titania lies lower, and the transfer of oxygen from silicon to titanium gains

\[
-945-(-911)=-34\ \text{kJ/mol}.
\]

The entropy change of the solids is \(50+19-41-31=-3\) J/(mol K). At 1000 K this contributes \(-T\Delta S=+3\) kJ/mol, which leaves \(-31\) kJ/mol. The reaction also releases half a mole of nitrogen, whose entropy of \(192/2=96\) J/(mol K) contributes a further \(-96\) kJ/mol. The total is

\[
-31-96=-127\ \text{kJ/mol}.
\]

It is negative, so the nitride should reduce the silica.

## Where it fails

The first two numbers belong to a different reaction,

\[
\mathrm{Ti+SiO_2\longrightarrow TiO_2+Si},
\]

in which the titanium is free metal. In the gate it is bound to nitrogen. The argument credits the reaction with the entropy of the released gas but does not charge it for releasing that gas. The missing step is

\[
\mathrm{TiN\longrightarrow Ti+\tfrac12N_2}.
\]

Its enthalpy is \(0-(-338)=+338\) kJ/mol and its entropy is \(31+96-30=97\) J/(mol K). With these 298 K values held fixed, its Gibbs energy at 1000 K is \(338-97=+241\) kJ/mol. Adding the two reactions cancels the metallic titanium and gives the reaction asked about:

\[
241-31=+210\ \text{kJ/mol}.
\]

The sign has changed. The preference of oxygen for titanium over silicon is worth some 30 kJ/mol, whereas freeing titanium from its nitride costs about eight times as much. The estimate still lacks a heat-capacity correction and an error bound.

## The right solution

### Balance and criterion

Let \(\nu_i\) be the stoichiometric coefficients, positive for products. Conservation of each element requires

\[
\begin{aligned}
\text{Ti:}&\quad \nu_{\rm TiN}+\nu_{\rm TiO_2}=0, &
\text{N:}&\quad \nu_{\rm TiN}+2\nu_{\rm N_2}=0,\\
\text{Si:}&\quad \nu_{\rm SiO_2}+\nu_{\rm Si}=0, &
\text{O:}&\quad 2\nu_{\rm SiO_2}+2\nu_{\rm TiO_2}=0 .
\end{aligned}
\]

Setting \(\nu_{\rm TiN}=-1\) gives \(\nu_{\rm TiO_2}=1\) and \(\nu_{\rm N_2}=\tfrac12\). The oxygen equation then gives \(\nu_{\rm SiO_2}=-1\), and the silicon equation gives \(\nu_{\rm Si}=1\). Among these five substances no other reaction exists, apart from multiples and the reverse. All energies below are per mole of TiN consumed.

At fixed temperature and pressure, and without electrical work, a spontaneous change lowers the total Gibbs energy \(G=\sum_i n_i\mu_i\), where \(n_i\) are amounts and \(\mu_i\) chemical potentials. If the reaction advances by \(d\xi\), then \(dn_i=\nu_i\,d\xi\). The terms \(\sum_i n_i\,d\mu_i\) vanish at fixed \(T\) and \(p\) by the Gibbs–Duhem relation, so

\[
\frac{dG}{d\xi}=\sum_i\nu_i\mu_i\equiv\Delta G .
\]

The reaction can advance if \(\Delta G<0\). A pure solid has its standard chemical potential, apart from a small pressure term estimated later. The ideal gas has \(\mu=\mu^\circ+RT\ln(p/p^\circ)\), where \(p\) is the nitrogen pressure. With half a mole of gas,

\[
\Delta G=\Delta G^\circ+\tfrac12RT\ln\frac{p}{p^\circ}. \tag{1}
\]

At 1 bar the logarithm is zero, and the sign of \(\Delta G^\circ\) decides.

### From 298 K to 1000 K

At \(T_0\) the tabulated values give

\[
\begin{aligned}
\Delta H_0&=-945+338+911=304\ \text{kJ/mol},\\
\Delta S_0&=50+19+96-30-41=94\ \text{J/(mol K)}.
\end{aligned}
\]

At constant pressure \(dH=C_p\,dT\) and \(dS=(C_p/T)\,dT\) for each substance. Write \(\Delta C_p=\sum_i\nu_iC_{p,i}\). Then

\[
\Delta H(T)=\Delta H_0+\int_{T_0}^{T}\Delta C_p\,dT',\qquad
\Delta S(T)=\Delta S_0+\int_{T_0}^{T}\frac{\Delta C_p}{T'}\,dT'.
\]

Inserting both into \(\Delta G^\circ=\Delta H-T\Delta S\) and joining the integrals gives

\[
\Delta G^\circ(T)=\Delta H_0-T\Delta S_0-\int_{T_0}^{T}\left(\frac{T}{T'}-1\right)\Delta C_p(T')\,dT'. \tag{2}
\]

The bracket is positive below \(T\) and vanishes at \(T\). Enthalpy and entropy corrections therefore largely cancel near the upper limit, and the heat capacities at low temperature count most.

The table gives

\[
\begin{aligned}
\Delta C_p(298\ \text{K})&=55+20+14.5-37-45=7.5\ \text{J/(mol K)},\\
\Delta C_p(1000\ \text{K})&=74+26+16.5-52-69=-4.5\ \text{J/(mol K)}.
\end{aligned}
\]

A straight line \(\Delta C_p=a+bT'\) through these points has

\[
b=\frac{-4.5-7.5}{701.85}=-0.017098\ \text{J/(mol K}^2),\qquad
a=7.5-bT_0=12.598\ \text{J/(mol K)}.
\]

The two integrals needed are

\[
\begin{aligned}
W&\equiv\int_{T_0}^{T}\left(\frac{T}{T'}-1\right)dT'=T\ln\frac{T}{T_0}-T+T_0=508.3\ \text{K},\\
\int_{T_0}^{T}\left(\frac{T}{T'}-1\right)T'\,dT'&=T(T-T_0)-\frac{T^2-T_0^2}{2}=\frac{(T-T_0)^2}{2}.
\end{aligned}
\]

In the second line \(T^2-T_0^2=(T-T_0)(T+T_0)\), and the common factor \(T-T_0\) leaves \(T-(T+T_0)/2=(T-T_0)/2\). The correction is

\[
-\left[aW+\frac b2(T-T_0)^2\right]=-(6404-4211)\ \text{J/mol}\approx-2.19\ \text{kJ/mol}.
\]

Therefore

\[
\Delta G^\circ(1000\ \text{K})=304.0-94.0-2.2=207.8\ \text{kJ/mol},
\]

or 2.15 eV per formula unit. The last digits reflect the rounded table and the straight line for \(\Delta C_p\): unrounded data with fuller handbook heat-capacity curves give about 210 kJ/mol. **The reaction cannot run forward under the stated conditions.**

The gas does help. Its entropy supplies slightly more than the whole of \(\Delta S_0\), since the solids together contribute \(-2\) J/(mol K). At 298 K the Gibbs energy is \(304-28=276\) kJ/mol, and heating lowers it. With \(\Delta H_0\) and \(\Delta S_0\) held fixed it would reach zero near \(304000/94\approx3200\) K. Silicon melts far below that temperature, so this figure shows how remote the crossing is and does not predict it.

### How wrong may the data be?

The inputs are rounded, so the sign needs a bound. Allow an error of 10 kJ/mol in the enthalpy of each compound, 2 J/(mol K) in each entropy, and 20 J/(mol K) in \(\Delta C_p\) at any temperature between the limits. The elements have zero formation enthalpy by convention.

Equation (2) is linear in every input. Its lowest value is reached when each error acts downward with its full size:

\[
\begin{aligned}
\text{enthalpies:}&\quad 3\times10=30.0\ \text{kJ/mol},\\
\text{entropies:}&\quad 1000\times2\times(1+1+1+1+\tfrac12)\ \text{J/mol}=9.0\ \text{kJ/mol},\\
\text{heat capacities:}&\quad 20\times508.3\ \text{J/mol}=10.2\ \text{kJ/mol}.
\end{aligned}
\]

The last line also covers errors that vary with temperature, because the weight in (2) is never negative. The result is

\[
\Delta G^\circ\ge207.8-30.0-9.0-10.2=158.6\ \text{kJ/mol}
\]

within these margins. Evaluating all 512 combinations of the nine extreme errors, with enthalpy and entropy integrated separately for each substance, gives the same minimum.

The straight line for \(\Delta C_p\) is itself an assumption. Replacing it by \(A+C/T'^2\) through the same end values raises \(\Delta G^\circ\) by 1.83 kJ/mol, well inside the allowance. Quartz also changes structure below 1000 K and absorbs extra heat there, which the line does not resolve. Silica is a reactant, so this heat makes \(\Delta C_p\) more negative, and by (2) it raises \(\Delta G^\circ\). Its neglect does not favour the conclusion.

### How little nitrogen would be needed?

A low nitrogen pressure favours the products. Setting \(\Delta G=0\) in (1) gives

\[
\ln\frac{p_{\rm eq}}{p^\circ}=-\frac{2\Delta G^\circ}{RT},\qquad
p_{\rm eq}\approx2\times10^{-22}\ \text{bar}. \tag{3}
\]

The factor 2 appears because each formula unit releases half a molecule. The exponential magnifies errors: the full 49.2 kJ/mol allowed above would raise \(p_{\rm eq}\) by a factor \(\exp(2\times49200/8314)\), about five powers of ten. Even the order of magnitude of the pressure is thus uncertain, but the upper end of the range, about \(3\times10^{-17}\) bar, is still far below 1 bar.

A closed, initially evacuated vessel of volume \(V\) gives the same condition by another road. At fixed \(T\) and \(V\) the Helmholtz energy \(A\) is minimal. If \(n\) moles of N₂ have formed and the volume change of the solids is neglected, then \(p=nRT/V\). For the gas, \(A=n\mu-pV=n\mu-nRT\), so the total change is

\[
A(n)=n\left[2\Delta G^\circ+RT\ln\frac{p}{p^\circ}-RT\right].
\]

Differentiating the logarithm yields \(+RT\), which cancels the last term. The minimum lies at \(2\Delta G^\circ+RT\ln(p/p^\circ)=0\), which is (3).

This road also allows a test of the gas data. The partition function per volume of a rigid rotor with a harmonic vibration is

\[
\frac qV=\left(\frac{2\pi mk_BT}{h^2}\right)^{3/2}\frac{T}{2\theta_r}\,\frac{1}{1-e^{-\theta_v/T}},
\]

with energies counted from the molecular ground state and the 2 accounting for identical nuclei. With \(m=28.014\) u and the rough constants \(\theta_r=2.88\) K and \(\theta_v=3390\) K, it gives \(-206.6\) kJ/mol for the Gibbs energy of N₂ at 1000 K relative to its enthalpy at 298 K. The table gives \(-207.3\) kJ/mol. Minimizing \(A\) numerically with the partition function gives \(\log_{10}(p_{\rm eq}/\text{bar})=-21.74\), against \(-21.71\) from (3).

### What remains possible at 1 bar

The conclusion concerns pure product phases. If titania and silicon are instead dissolved at activities \(a_{\rm TiO_2}\) and \(a_{\rm Si}\), each chemical potential gains \(RT\ln a\). With pure reactants and 1 bar of nitrogen, forward progress requires

\[
a_{\rm TiO_2}\,a_{\rm Si}<e^{-\Delta G^\circ/RT}=1.4\times10^{-11}.
\]

Traces may therefore form in solution, but titania and silicon cannot both separate as pure phases.

### When the nitride is not stoichiometric

The first part of the tempting solution, the reaction of free metal, becomes relevant if the gate contains loosely bound titanium. Let \(a_{\rm Ti}\) be the activity of titanium relative to the metal. Titanium is a reactant, so lowering its activity raises the reaction energy:

\[
\Delta G_{\rm Ti}=-31\ \text{kJ/mol}-RT\ln a_{\rm Ti}.
\]

For metallic titanium \(a_{\rm Ti}=1\), and the reaction is downhill. The \(-31\) kJ/mol omits heat capacities, and the same margins for two enthalpies and four entropies amount to 28 kJ/mol, so the sign survives them narrowly. A further 10.2 kJ/mol for heat capacities, as allowed for the nitride, would leave it undecided. The reaction turns uphill when \(a_{\rm Ti}\) falls below \(e^{-31000/8314}\approx0.02\). The margin of 28 kJ/mol spreads this threshold from about \(10^{-3}\) to 0.7. The threshold belongs to TiO₂ as the product, and TiO₂ is not the stable oxide at such activities: titanium reduces it to lower oxides once \(a_{\rm Ti}\) exceeds roughly \(10^{-9}\). With TiO (\(H\approx-543\), \(S\approx35\)), the reaction \(\mathrm{2\,Ti+SiO_2\to2\,TiO+Si}\) gives about \(-160\) kJ per mole of silica and stays downhill until \(a_{\rm Ti}\) falls somewhat below \(10^{-4}\).

For stoichiometric TiN in equilibrium with 1 bar of nitrogen, the decomposition energy of 241 kJ/mol found earlier fixes \(RT\ln a_{\rm Ti}=-241\) kJ/mol. Then \(\Delta G_{\rm Ti}=-31+241=210\) kJ/mol, as before. Metallic titanium and the stoichiometric nitride are thus two points on one scale, the activity of titanium.

## A real gate stack

Take an interlayer 1 nm thick. Interlayers in high-k stacks are roughly 0.5 to 1 nm thick, and a high-k oxide usually separates them from the gate. That oxide does not change \(\Delta G\) if it ends in its initial state, but it affects the rate, on which this calculation is silent. Some anneals are hotter, near 1300 K; with \(\Delta S_0\) held fixed, the extra 300 K lowers \(\Delta G^\circ\) by about 28 kJ/mol.

Three neglected effects can be sized with rough inputs:

- The interlayer is glass, which is less stable than quartz. Allow 10 kJ/mol.
- Consuming the film may change the interface energy by about 1 J/m². Silica of density 2.2 g/cm³ has a molar volume of 27.3 cm³/mol. One mole spread 1 nm thick covers \(2.73\times10^4\) m², which makes 27.3 kJ/mol.
- With rough densities of 5.4, 4.2 and 2.33 g/cm³ for TiN, TiO₂ and Si, the solids shrink by 7.7 cm³/mol. A compression of 1 GPa, with the gas still escaping at 1 bar, then lowers \(\Delta G\) by 7.7 kJ/mol.

Subtracting all three from the worst case leaves

\[
158.6-10-27.3-7.7=113.6\ \text{kJ/mol}.
\]

For this reaction, the answer at 1 bar therefore stands with these allowances. In a vacuum with \(10^{-6}\) Torr of nitrogen, the pressure term in (1) is \(-85.0\) kJ/mol, and the same pessimistic sum falls to 28.7 kJ/mol. It is still positive, but the interface term grows as the inverse thickness. At 0.5 nm it would take another 27.3 kJ/mol and leave almost nothing. For such films in vacuum, the central estimate still opposes the reaction, but the bound no longer gives a comfortable guarantee. These vacuum figures hold at 1000 K. Near 1300 K in the same vacuum, the pessimistic sum is negative even for a 1 nm film, so the bound then decides nothing.

Stoichiometry is an assumption that can reverse the answer. Deposited nitride films can be titanium-rich, and in the limit of free metal the energy moves from about \(+210\) to \(-31\) kJ/mol. A nitride in equilibrium with 1 bar of nitrogen at 1000 K lacks this particular driving force, because its titanium activity, about \(3\times10^{-13}\), is far below the thresholds found above. Silicides, silicon nitride and lower titanium oxides belong to other reactions, each needing its own balance, and their margins can be much smaller. Under 1 bar of nitrogen silicon is itself unstable to Si₃N₄. With \(H\approx-745\) and \(S\approx113\) for that nitride and no heat-capacity correction, \(\mathrm{TiN+SiO_2+\tfrac16N_2\to TiO_2+\tfrac13Si_3N_4}\) costs only about 70 kJ/mol at 1000 K, less than the 94 kJ/mol of allowances subtracted above. In vacuum, routes to lower titanium oxides release more nitrogen per mole of silica and can lie below the route to TiO₂. The bound found here excludes one reaction and does not show that the interlayer is safe.

Bias is a separate limit. If oxygen crosses the stack as two O²⁻ ions per formula unit, four electrons pass through the external circuit:

\[
\begin{aligned}
\mathrm{SiO_2}+4e^-&\to\mathrm{Si}+2\,\mathrm{O^{2-}},\\
\mathrm{TiN}+2\,\mathrm{O^{2-}}&\to\mathrm{TiO_2}+\tfrac12\mathrm{N_2}+4e^- .
\end{aligned}
\]

With the gate positive, a source of voltage \(U\) can supply work \(4FU\), where \(F\) is the Faraday constant. This equals \(\Delta G^\circ\) at \(U=0.54\) V. Above that voltage, at 1000 K and 1 bar, thermodynamics no longer forbids the driven reaction, provided the full voltage acts on this ionic process. Whether it proceeds then depends on ion transport and interface kinetics. The field is also large: 0.54 V is about 5 MV/cm across 1 nm and 11 MV/cm across 0.5 nm. Silica breaks down near 10 MV/cm at room temperature, so leakage or breakdown may intervene first. The verdict for the unbiased anneal is unaffected. The numerical output below lists the main inputs and results.

## Table of computed values

```
Temperature: 1000 K; reference: 298.15 K
Rounded tabulated inputs: H kJ/mol; S, Cp J/(mol K)
TiN: H -338, S 30, Cp(298 K) 37, Cp(1000 K) 52
SiO2: H -911, S 41, Cp(298 K) 45, Cp(1000 K) 69
TiO2: H -945, S 50, Cp(298 K) 55, Cp(1000 K) 74
Si: H 0, S 19, Cp(298 K) 20, Cp(1000 K) 26
N2: H 0, S 192, Cp(298 K) 29, Cp(1000 K) 33
Coefficients TiN, SiO2, TiO2, Si, N2: [-1.0, -1.0, 1.0, 1.0, 0.5]
Reaction enthalpy at 298 K: 304.0 kJ/mol
Reaction entropy at 298 K: 94.0 J/(mol K)
T times reaction entropy: 94.0 kJ/mol
Reaction Cp at 298 K: 7.5 J/(mol K)
Reaction Cp at 1000 K: -4.5 J/(mol K)
Linear Cp intercept a: 12.598 J/(mol K)
Linear Cp slope b: -0.017098 J/(mol K^2)
Weight T ln(T/T0)-T+T0: 508.3 K
Heat-capacity correction to G: -2.19 kJ/mol
Reaction Gibbs energy, 1 bar: 207.8 kJ/mol
Same, per formula unit: 2.15 eV
Direct species sum: 207.8 kJ/mol
Change with A+C/T^2 Cp: 1.83 kJ/mol
Margins: H 10 kJ/mol; S 2, reaction Cp 20 J/(mol K)
Error from enthalpies: 30.0 kJ/mol
Error from entropies: 9.0 kJ/mol
Error from heat capacity: 10.2 kJ/mol
Worst-case Gibbs energy: 158.6 kJ/mol
Lowest of 512 corners: 158.6 kJ/mol
N2 G(1000 K)-H(298 K), table: -207.3 kJ/mol
N2 same, partition function: -206.6 kJ/mol
log10(equilibrium p/bar), formula: -21.71
log10(equilibrium p/bar), vessel: -21.74
Equilibrium N2 pressure: 2.0e-22 bar
Activity product needed at 1 bar: 1.4e-11
Ti metal entropy input: 31 J/(mol K)
Ti metal reaction, no Cp: -31.0 kJ/mol
Ti reaction error from H and S: 28.0 kJ/mol
Rough film: 1 nm, 1 J/m^2, 1 GPa
Rough densities TiN, SiO2, TiO2, Si (g/cm^3): [5.4, 2.2, 4.2, 2.33]
Silica molar volume: 27.3 cm^3/mol
Solid volume change: -7.7 cm^3/mol
Glass allowance: 10 kJ/mol
Interface allowance: 27.3 kJ/mol
Pressure-volume term: -7.7 kJ/mol
Worst case after all three: 113.6 kJ/mol
N2 term at 1e-06 Torr: -85.0 kJ/mol
Worst case in that vacuum: 28.7 kJ/mol
Bias equivalent, four electrons: 0.54 V
```
